# Why Near-Edge Oxide Traps Cost 4H-SiC More Electrons Than 6H-SiC: test program

```python
"""
Result under test: oxide traps have energies fixed on the oxide scale. The
conduction edge of 4H-SiC lies above that of 6H-SiC on this scale, so at equal
free density its Fermi level is higher and more traps are filled; at equal
induced charge fewer electrons stay free in 4H than in 6H.

Symbols: n = free sheet density, n_t = trapped sheet density, N = n + n_t,
zeta = Fermi level minus subband edge, depth = distance of the trap layer from
the interface, yield = dn/dN.
Units: eV, nm, and 1e12 cm^-2 for sheet densities (called u below).
Energy zero: centre of the trap distribution at zero oxide field.
The parameters are round model values, not measured device data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from scipy.stats import norm

Q = const.e
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / Q
MASS = 0.4
VALLEYS = 3
EDGE_4H, EDGE_6H = 0.1, -0.1
TRAP_TOTAL, TRAP_WIDTH = 2.0, 0.05
DEPTH, OXIDE = 0.5, 50.0
N_DEP = 1.0
EPS_R = 3.9
# density of states of one valley with both spins, u per eV
DOS = MASS * const.m_e / (np.pi * const.hbar**2) * Q * 1e-16
# oxide field made by one unit u of sheet charge, V/nm
FIELD = Q * 1e16 / (EPS_R * const.epsilon_0) * 1e-9

grid = np.linspace(-6 * TRAP_WIDTH, 6 * TRAP_WIDTH, 4001)
weights = np.exp(-0.5 * (grid / TRAP_WIDTH)**2)
GAUSS = (grid, TRAP_TOTAL * weights / weights.sum())
SHARP = (np.array([0.0]), np.array([TRAP_TOTAL]))


def zeta(n, valleys=VALLEYS, kt=KT):
    a = n / (valleys * DOS * kt)
    return kt * (a + np.log(-np.expm1(-a)))


def occupation(level, fermi, kt=KT):
    return expit((fermi - level) / kt + np.log(2.0))


def trapped(n, edge, valleys=VALLEYS, traps=GAUSS, depth=DEPTH, kt=KT):
    levels, amounts = traps
    lowering = FIELD * (n + N_DEP) * depth
    fermi = edge + zeta(n, valleys, kt)
    return np.sum(amounts * occupation(levels - lowering, fermi, kt))


def free_density(total, edge, valleys=VALLEYS, traps=GAUSS, depth=DEPTH):
    def excess(log_n):
        n = np.exp(log_n)
        return n + trapped(n, edge, valleys, traps, depth) - total
    return np.exp(brentq(excess, np.log(1e-30), np.log(total) + 0.01,
                         xtol=1e-13))


def yield_formula(n, edge):
    levels, amounts = GAUSS
    lowering = FIELD * (n + N_DEP) * DEPTH
    f = occupation(levels - lowering, edge + zeta(n))
    band_dos = VALLEYS * DOS
    dzeta = 1 / (band_dos * -np.expm1(-n / (band_dos * KT)))
    slope = np.sum(amounts * f * (1 - f)) / KT * (dzeta + FIELD * DEPTH)
    return 1 / (1 + slope)


# Density of states: count plane waves in a periodic box, elliptic valley
box, energy = 300.0, 0.2
k = 2 * np.pi / box * np.arange(-150, 151)
kx, ky = np.meshgrid(k, k)
half = const.hbar**2 / (2 * const.m_e) / Q * 1e18
count = 2 * np.sum(half * (kx**2 / 0.8 + ky**2 / 0.2) < energy)
assert abs(count / (DOS * 0.01 * energy * box**2) - 1) < 0.01


# Fermi level by quadrature over the subband
def zeta_numeric(n):
    def density(z):
        return VALLEYS * DOS * quad(lambda e: expit((z - e) / KT), 0, 1.0,
                                    epsabs=1e-13, limit=200)[0]
    return brentq(lambda z: density(z) - n, -0.5, 0.3, xtol=1e-13)


for n in (0.1, 1.0, 10.0):
    assert abs(zeta_numeric(n) - zeta(n)) < 1e-7


# Trap occupation by an explicit sum over four states, repulsion 1 eV
def state_sum(level, fermi, repulsion=1.0):
    number = np.array([0, 1, 1, 2])
    cost = np.array([0, level, level, 2 * level + repulsion])
    p = np.exp(-(cost - number * fermi) / KT)
    p /= p.sum()
    return p @ number, p[0]


N_REF = 1.0
low_ref = FIELD * (N_REF + N_DEP) * DEPTH
odds = []
sharp_occ = []
for edge in (EDGE_4H, EDGE_6H):
    fermi = edge + zeta_numeric(N_REF)
    mean, empty = state_sum(-low_ref, fermi)
    assert abs(mean - occupation(-low_ref, fermi)) < 1e-8
    odds.append(mean / empty)
    sharp_occ.append(mean)
odds_ratio = odds[0] / odds[1]
assert abs(odds_ratio / np.exp((EDGE_4H - EDGE_6H) / KT) - 1) < 1e-6

# Oxide potential: finite-difference Poisson equation with a trap sheet
step = 0.05
points = int(round(OXIDE / step)) - 1
n_semi, n_sheet = 2.3, 1.7
v_oxide = FIELD * (n_semi * OXIDE + n_sheet * (OXIDE - DEPTH))
bands = np.ones((3, points))
bands[1] = -2.0
rhs = np.zeros(points)
i_trap = int(round(DEPTH / step)) - 1
rhs[i_trap] = FIELD * n_sheet * step
rhs[-1] -= v_oxide
potential = solve_banded((1, 1), bands, rhs)
assert abs(potential[i_trap] - FIELD * n_semi * DEPTH) < 1e-8


# Equilibrium by minimizing the free energy at fixed gate charge
def free_energy(nt, total, edge):
    n = total - nt
    band = n * edge + quad(zeta, 0, n, epsabs=1e-13, limit=200)[0]
    f = nt / TRAP_TOTAL
    entropy = -TRAP_TOTAL * (f * np.log(f / 2) + (1 - f) * np.log(1 - f))
    field_energy = 0.5 * FIELD * (n + N_DEP)**2 * DEPTH
    return band - KT * entropy + field_energy


for edge in (EDGE_4H, EDGE_6H):
    best = minimize_scalar(free_energy, bounds=(1e-9, TRAP_TOTAL - 1e-9),
                           args=(3.0, edge), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(3.0 - best.x - free_density(3.0, edge, traps=SHARP)) < 1e-3

# Ordering for arbitrary trap distributions, then a case that reverses it
rng = np.random.default_rng(4)
differences = []
for _ in range(200):
    traps = (rng.uniform(-0.5, 0.5, 6), rng.uniform(0, 1, 6))
    total, depth = rng.uniform(0.5, 8), rng.uniform(0, 2)
    lower = rng.uniform(-0.3, 0.1)
    upper = lower + rng.uniform(0.01, 0.4)
    n_up = free_density(total, upper, 3, traps, depth)
    n_low = free_density(total, lower, int(rng.integers(3, 7)), traps, depth)
    differences.append(n_low - n_up)
assert min(differences) > -1e-9 and max(differences) > 0.1
reverse_high = free_density(1.0, 0.02, 12)
reverse_low = free_density(1.0, 0.0, 3)
assert reverse_high > reverse_low

# Low temperature: difference equals the traps between the Fermi levels
kt_cold = const.k * 10.0 / Q
cold_diff = (trapped(N_REF, EDGE_4H, kt=kt_cold)
             - trapped(N_REF, EDGE_6H, kt=kt_cold))
top = EDGE_4H + zeta(N_REF, kt=kt_cold) + low_ref
bottom = EDGE_6H + zeta(N_REF, kt=kt_cold) + low_ref
window = TRAP_TOTAL * (norm.cdf(top / TRAP_WIDTH)
                       - norm.cdf(bottom / TRAP_WIDTH))
assert abs(cold_diff - window) < 0.02

# Scan of induced charge; yield by finite differences against the formula
scan = []
for total in (1.0, 2.0, 3.0, 5.0, 8.0):
    row = [total]
    for edge in (EDGE_4H, EDGE_6H):
        n = free_density(total, edge)
        h = 1e-3
        slope = (free_density(total + h, edge)
                 - free_density(total - h, edge)) / (2 * h)
        assert abs(slope - yield_formula(n, edge)) < 1e-4
        row += [n, total - n, slope]
    assert row[1] < row[4]
    scan.append(row)
assert scan[0][3] < scan[0][6]
assert scan[3][3] > scan[3][6]

# Depth scan at N = 3 u
depth_scan = []
for depth in (0.0, 0.5, 1.0, 1.5, 2.0):
    depth_scan.append((depth,
                       3 - free_density(3.0, EDGE_4H, depth=depth),
                       3 - free_density(3.0, EDGE_6H, depth=depth)))
gaps = [r[1] - r[2] for r in depth_scan]
assert all(b[2] > a[2] for a, b in zip(depth_scan, depth_scan[1:]))
assert min(gaps) > 0 and gaps[-1] < 0.5 * gaps[0]

# Six valleys in 6H; control with traps tied to the band edge instead
nt_4h, nt_6h = scan[2][2], scan[2][5]
nt_six = 3 - free_density(3.0, EDGE_6H, 6)
nt_tied = 3 - free_density(3.0, EDGE_4H, 6)
assert nt_six < nt_6h
assert abs(nt_4h - nt_tied) < 0.2 * (nt_4h - nt_six)

# Extra oxide voltage at equal free density
eq_4h, eq_6h = trapped(N_REF, EDGE_4H), trapped(N_REF, EDGE_6H)
extra_voltage = FIELD * (eq_4h - eq_6h) * (OXIDE - DEPTH)

print("Sheet densities in u = 1e12 cm^-2; energies from trap centre")
print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"4H edge {EDGE_4H:+.2f} eV, 6H edge {EDGE_6H:+.2f} eV")
print(f"edge offset {EDGE_4H - EDGE_6H:.2f} eV")
print(f"mass {MASS} electron masses, valleys {VALLEYS} in both")
print(f"band density of states {VALLEYS * DOS:.1f} u/eV")
print(f"trap density {TRAP_TOTAL:.1f} u, width {TRAP_WIDTH:.2f} eV")
print(f"trap depth {DEPTH:.1f} nm, oxide thickness {OXIDE:.0f} nm")
print(f"depletion charge {N_DEP:.1f} u, oxide permittivity {EPS_R}")
print(f"oxide field per u of charge {FIELD:.5f} V/nm")
print(f"--- equal free density n = {N_REF:.1f} u")
print(f"zeta = {zeta(N_REF):.4f} eV")
print(f"Fermi level 4H {EDGE_4H + zeta(N_REF):+.4f} eV")
print(f"Fermi level 6H {EDGE_6H + zeta(N_REF):+.4f} eV")
print(f"trap lowering by the oxide field {low_ref:.4f} eV")
print(f"sharp level occupation 4H {sharp_occ[0]:.4f}")
print(f"sharp level occupation 6H {sharp_occ[1]:.5f}")
print(f"ratio of the odds 4H/6H {odds_ratio:.0f}")
print(f"Gaussian traps: n_t 4H {eq_4h:.3f} u, 6H {eq_6h:.3f} u")
print(f"extra oxide voltage for 4H {extra_voltage:.2f} V")
print(f"10 K: n_t difference {cold_diff:.3f} u, window {window:.3f} u")
print("--- equal induced charge N: n (u), n_t (u), yield dn/dN")
for r in scan:
    print(f"N={r[0]:.0f} u 4H: n={r[1]:.3f} n_t={r[2]:.3f} yield={r[3]:.3f}")
    print(f"N={r[0]:.0f} u 6H: n={r[4]:.3f} n_t={r[5]:.3f} yield={r[6]:.3f}")
print(f"N=3 u free share: 4H {100 * scan[2][1] / 3:.1f} %, "
      f"6H {100 * scan[2][4] / 3:.1f} %")
print("--- trap depth scan at N = 3 u")
for r in depth_scan:
    print(f"depth {r[0]:.1f} nm: n_t 4H {r[1]:.3f} u, 6H {r[2]:.3f} u")
print("--- variants at N = 3 u")
print(f"6H with six valleys: n_t = {nt_six:.3f} u")
print(f"six valleys, traps tied to band edge: n_t = {nt_tied:.3f} u")
print("--- reversed order: offset 0.02 eV, valleys 12 (upper), 3 (lower)")
print(f"N=1 u: n upper {reverse_high:.3f} u, n lower {reverse_low:.3f} u")
print("PASS")
```

Output:

```
Sheet densities in u = 1e12 cm^-2; energies from trap centre
temperature 300 K, kT = 0.02585 eV
4H edge +0.10 eV, 6H edge -0.10 eV
edge offset 0.20 eV
mass 0.4 electron masses, valleys 3 in both
band density of states 501.3 u/eV
trap density 2.0 u, width 0.05 eV
trap depth 0.5 nm, oxide thickness 50 nm
depletion charge 1.0 u, oxide permittivity 3.9
oxide field per u of charge 0.04640 V/nm
--- equal free density n = 1.0 u
zeta = -0.0652 eV
Fermi level 4H +0.0348 eV
Fermi level 6H -0.1652 eV
trap lowering by the oxide field 0.0464 eV
sharp level occupation 4H 0.9788
sharp level occupation 6H 0.01978
ratio of the odds 4H/6H 2290
Gaussian traps: n_t 4H 1.856 u, 6H 0.138 u
extra oxide voltage for 4H 3.95 V
10 K: n_t difference 1.690 u, window 1.696 u
--- equal induced charge N: n (u), n_t (u), yield dn/dN
N=1 u 4H: n=0.046 n_t=0.954 yield=0.124
N=1 u 6H: n=0.884 n_t=0.116 yield=0.851
N=2 u 4H: n=0.379 n_t=1.621 yield=0.576
N=2 u 6H: n=1.702 n_t=0.298 yield=0.789
N=3 u 4H: n=1.123 n_t=1.877 yield=0.861
N=3 u 6H: n=2.469 n_t=0.531 yield=0.748
N=5 u 4H: n=3.012 n_t=1.988 yield=0.986
N=5 u 6H: n=3.934 n_t=1.066 yield=0.732
N=8 u 4H: n=6.000 n_t=2.000 yield=1.000
N=8 u 6H: n=6.270 n_t=1.730 yield=0.848
N=3 u free share: 4H 37.4 %, 6H 82.3 %
--- trap depth scan at N = 3 u
depth 0.0 nm: n_t 4H 1.637 u, 6H 0.085 u
depth 0.5 nm: n_t 4H 1.877 u, 6H 0.531 u
depth 1.0 nm: n_t 4H 1.967 u, 6H 1.075 u
depth 1.5 nm: n_t 4H 1.993 u, 6H 1.461 u
depth 2.0 nm: n_t 4H 1.999 u, 6H 1.713 u
--- variants at N = 3 u
6H with six valleys: n_t = 0.399 u
six valleys, traps tied to band edge: n_t = 1.814 u
--- reversed order: offset 0.02 eV, valleys 12 (upper), 3 (lower)
N=1 u: n upper 0.511 u, n lower 0.422 u
PASS
```
